# Why Si(100) dimers buckle and Stillinger-Weber dimers stay symmetric

Relax a Si(100) surface with the Stillinger-Weber (SW) potential and the surface atoms pair into dimers that lie flat. Start instead from dimers whose two atoms differ in height by 0.7 Å, and the difference relaxes to zero. The real surface has tilted dimers, with an electron-rich upper atom and an electron-poor lower one. A simulation with flat dimers therefore lacks the two inequivalent adsorption sites, the surface dipoles and the ordering of tilts along a dimer row. What is missing is a coupling between shape and charge.

## Shape sets the dangling level

Each dimer atom has three bonds and one dangling orbital. Let \(\beta\) be the angle by which the bonds lie below the plane normal to the dangling axis. For three equivalent bonds, the angle \(\theta\) between any two obeys

\[
\cos\theta=\sin^2\beta+\cos^2\beta\cos120^\circ=\tfrac12(3\sin^2\beta-1).
\]

Let each bonding hybrid have s weight \(a\). Two hybrids are orthogonal if \(a+(1-a)\cos\theta=0\), so \(a=-\cos\theta/(1-\cos\theta)\). The four hybrids share one s orbital, so their s weights sum to one. The dangling orbital has the remainder:

\[
f=1-3a=\frac{1+2\cos\theta}{1-\cos\theta}
=\frac{3\sin^2\beta}{\tfrac32\cos^2\beta}=2\tan^2\beta .
\]

A flat atom has \(f=0\), a tetrahedral one \(f=1/4\), and an atom with right-angled bonds \(f=1\), at \(\beta\simeq35.3^\circ\). Since s lies below p, the dangling level is

\[
\varepsilon_d=\varepsilon_p-Wf,\qquad W>0 .
\]

This does not yet favour buckling. Put one electron in each bonding hybrid and \(n\) in the dangling orbital. The bonding hybrids have total s weight \(1-f\), so the on-site energy is

\[
3\varepsilon_p-W(1-f)+n(\varepsilon_p-Wf)
=4\varepsilon_p-W+(n-1)\varepsilon_d .
\]

For \(n=1\) the shape drops out: what the dangling orbital gains in s character, the bonds lose. In this model the level couples to shape through transferred charge.

The SiH\(_3\) cation, radical and anion provide numbers. For each shape, write

\[
E(n)=E(1)+(n-1)\varepsilon_d+\tfrac12(n-1)^2u .
\]

Then \(\varepsilon_d=[E(2)-E(0)]/2\) and \(u=E(2)+E(0)-2E(1)\), where \(u\) is the on-site repulsion. In MP2/aug-cc-pVDZ calculations at a fixed Si-H length of 1.48 Å, bending from \(\beta=0\) to \(30^\circ\) raises the cation by 2.31 eV and lowers the anion by 0.90 eV. The level thus falls by \((2.31+0.90)/2\simeq1.61\) eV. In the larger aug-cc-pVTZ basis the two bending energies each change by about 0.03 eV, but the fall of the level stays at 1.61 eV. A straight-line fit against \(f\) gives \(W=2.40\) eV, with a largest error of 0.10 eV. The repulsion also rises, by 1.10 eV (1.08 eV in aug-cc-pVTZ, where \(u\) itself is about 0.05 eV smaller), and must be kept.

## Two electrons in two unequal orbitals

Tilting makes the upper atom more pyramidal and the lower one flatter. The levels split by

\[
2D=\varepsilon_{\rm down}-\varepsilon_{\rm up}=W(f_{\rm up}-f_{\rm down}).
\]

For unequal bond angles, \(\beta\) is measured from the axis that makes equal angles with the three bonds. This is an approximation: at the tilted minimum found below, two bond angles of the upper atom lie just below \(90^\circ\), so no orthogonal hybrids point along all three bonds. The formal solution of the orthogonality conditions gives \(f=0.92\) instead of 1.00, but its hybrid on the dimer axis points away from the partner atom.

Moving an electron upwards costs \(-2D+\tfrac12(u_{\rm up}+u_{\rm down})\), less the intersite repulsion that the neutral pair had. Moving it downwards changes only the sign of \(2D\). The repulsion therefore enters through its mean, and the effective repulsion is \(U+S(h)\). Here \(U\) belongs to the symmetric dimer and \(h\) is the height difference. Exchanging the atoms leaves \(S\) unchanged, so \(S\) starts as \(h^2\).

As a check on the fitted laws, transfer between separate SiH\(_3\) units, from one at \(12^\circ\) to one at \(27^\circ\), costs 7.02 eV both directly and from the fits. Neither angle was used in fitting. Agreement this close is partly luck, since the level fit alone errs by up to 0.10 eV.

Let \(-t\) be the hopping between the dangling orbitals, held fixed as the dimer tilts. The singlet states are the covalent one, with one electron per atom, and the even and odd combinations of the two ionic ones. Each ionic state couples to the covalent state by \(-\sqrt2\,t\). The even combination therefore couples by \(-2t\) and the odd one does not couple. The ionic energies \(U+S\mp2D\) mix even with odd:

\[
H=\begin{pmatrix}0&-2t&0\\-2t&U+S&-2D\\0&-2D&U+S\end{pmatrix}.
\]

With \(q\) electrons moved upwards, the populations differ by \(2q\). Since \(D\) enters the Hamiltonian as \(-D(n_{\rm up}-n_{\rm down})\), \(q=-\tfrac12\,dE/dD\).

At \(D=S=0\) the upper-left block gives \(E^2-UE-4t^2=0\), so

\[
E_0=\frac{U-R}{2},\qquad R=\sqrt{U^2+16t^2}.
\]

The ionic weight is the derivative of this energy with respect to \(U\):

\[
w=\frac{dE_0}{dU}=\frac12\left(1-\frac UR\right)=\frac{R-U}{2R}.
\]

The odd ionic state lies at \(U\) and couples to the ground state with squared strength \(4D^2w\). Second-order perturbation theory, with \(U-E_0=(U+R)/2\), gives

\[
\Delta E=-\frac{4D^2w}{U-E_0}
=-\frac{4D^2(R-U)}{R(R+U)}=-CD^2,\qquad
C=\frac{(R-U)^2}{4t^2R}.
\]

The last step multiplies numerator and denominator by \(R-U\) and uses \(R^2-U^2=16t^2\).

Two limits show what controls the response. For \(U=0\), \(C=1/t\): weakly coupled orbitals polarise easily. For \(U\gg t\), \(R-U\simeq8t^2/U\) and \(C\simeq16t^2/U^3\): repulsion holds one electron on each atom and suppresses the driving force.

Restricted mean field puts both electrons in one orbital with site weights \((1\pm q)/2\). The probability of finding both on the same atom is \((1+q^2)/2\), so

\[
E_{\rm MF}=-2Dq-2t\sqrt{1-q^2}+\tfrac12U(1+q^2).
\]

To second order in \(q\) this is a constant plus \(-2Dq+(t+U/2)q^2\). Its minimum gives \(C_{\rm MF}=1/(t+U/2)\).

## When the symmetric dimer is unstable

Let \(K\) be the elastic stiffness per dimer for tilting, with the rest of the lattice relaxed. To order \(h^2\),

\[
\Delta E=\tfrac12\left[K+wS''-2C\left(\frac{dD}{dh}\right)^2\right]h^2 ,
\]

where \(S''\) and \(dD/dh\) are taken at \(h=0\). If the hopping weakened on tilting, with \(t''<0\), the bracket would gain the positive term \(-(8t/R)\,t''\), which is left out here. The symmetric dimer is locally unstable if

\[
K+wS''<2C\left(\frac{dD}{dh}\right)^2 .
\]

The stiffness comes from an eight-layer SW slab with two dimers per cell, tilted alternately, and its two lowest layers fixed. It gives \(K=2.11\) eV/Å\(^2\) and \(dD/dh=1.36\) eV/Å. Take rough round values \(t=U=0.5\) eV. Then \(R=\sqrt{0.25+4}=2.06\) eV and \(C=1.18\) eV\(^{-1}\). The mean-field value, 1.33 eV\(^{-1}\), is about 13% larger than this.

The driving term is \(2(1.18)(1.36)^2\simeq4.4\) eV/Å\(^2\). Against it stands \(2.11-0.88\simeq1.2\) eV/Å\(^2\). The repulsion term is negative here mainly because the fitted \(u(f)\) bends downwards, which lowers the mean when the two atoms become unequal. Buckling does not depend on this term at the chosen parameters, since 4.4 also exceeds 2.11.

At \(t=0.5\) eV the criterion gives a critical \(U\) of 1.42 eV. A direct evaluation at \(h=0.05\) Å agrees: the tilted dimer is lower in energy with \(U\) 15% below this value and higher with \(U\) 15% above it. Both results use the fitted laws; interpolating the SiH\(_3\) data instead lowers the critical \(U\) to about 1.2 eV.

## Why Stillinger-Weber dimers stay flat

SW assigns an energy to atomic positions through pair terms and angular terms proportional to \((\cos\theta+1/3)^2\). It has no electron populations, so the term \(-CD^2\) is absent. That alone does not prove symmetry: a potential without charges could still buckle if its energy were concave in the tilt. The sign of the SW curvature has to be found.

For an atom with three equal bond angles and fixed bond lengths, put \(s=\sin^2\beta\). Then \(\cos\theta+1/3=\tfrac32(s-1/9)\), and the angular energy is proportional to \((s-1/9)^2\). With \((ds/d\beta)^2=4s(1-s)\) and \(d^2s/d\beta^2=2(1-2s)\),

\[
\frac{d^2}{d\beta^2}\left(s-\tfrac19\right)^2
=2\left[4s(1-s)+2\left(s-\tfrac19\right)(1-2s)\right]
=2\left[-8s^2+\tfrac{58}{9}s-\tfrac29\right].
\]

This is negative below the smaller root, at \(\beta=10.95^\circ\). It is positive from there through \(s=1/3\), the right-angled shape. The symmetric SW dimer has \(\beta=22.7^\circ\), well inside the convex range. Bending one atom up and the other down by equal small amounts then costs energy.

The real dimer has unequal angles and a deformable substrate, so this argument indicates the sign and the slab settles it. The lowest Hessian eigenvalue of the relaxed slab is 0.196 eV/Å\(^2\). Only its positive sign matters here: the size depends on slab thickness and drops to 0.043 eV/Å\(^2\) for sixteen layers. Both alternating and in-phase tilts relax back to zero. Rescaling the angular strength by a positive factor would not move the \(10.95^\circ\) boundary.

## How large the effect is

Now add the two-orbital energy to the SW energy along the tilt path. For \(t=U=0.5\) eV the minimum lies at \(h=0.85\) Å, with a tilt of \(\arcsin(0.852/2.432)\simeq20.5^\circ\). There \(f_{\rm up}=1.00\) and \(f_{\rm down}=0.03\), so the splitting is \(2.40\times0.97\simeq2.3\) eV and \(q\simeq0.91\). The lattice pays 0.74 eV per dimer and the electrons gain 1.59 eV, a net gain of 0.85 eV. The lattice was relaxed under SW alone at each \(h\). Relaxation under the full model energy could lower the tilted dimer further, but also the symmetric one, whose repulsion depends on its shape. The gain is therefore an estimate, not a bound.

The angle should not be read as a prediction. The minimum sits where the upper dangling orbital becomes pure s by the approximate measure of shape used here. Beyond that point \(f_{\rm up}\) is capped at one and \(D\) almost stops growing, while the elastic cost continues to rise. This is why every buckled case in the parameter scan has the same tilt. Reaching this point also extends the SiH\(_3\) level fit beyond its \(30^\circ\) limit; the repulsion is held constant there. The straight line is too steep in this range: MP2 at \(\beta=35.3^\circ\) puts the level 2.04 eV below the planar one, not 2.40 eV. The computed level also keeps falling beyond this angle, to 2.52 eV at \(41^\circ\), so the cap is a feature of the hybrid picture only; following the computed level and repulsion without it moves the minimum to \(h\simeq0.9\) Å. Interpolating the computed levels and repulsions instead of using the fits cuts the net gain from 0.85 to about 0.4 eV. The dimer still buckles, but the size of the gain is uncertain by a factor of two from this source alone. The cap leaves a kink in the energy at the minimum, so the vibrational quantum printed in the output, which comes from a parabola fitted across the kink, has no physical meaning.

Two further simplifications affect the gain. First, \(t\) is held fixed. An estimate with Harrison's tight-binding parameters has it fall from about 0.7 eV in the flat dimer to between 0.2 and 0.3 eV near \(h=0.8\) Å, as the upper orbital becomes s and the lower one p. Reducing \(t=0.5\) eV in the same proportion cuts the gain from 0.85 to 0.63 eV, or to about 0.1 eV if the SiH\(_3\) data are also interpolated.

Second, the surface atoms are bonded to silicon, not only to hydrogen as in SiH\(_3\), so their \(W\) may differ from the 2.40 eV used here. The gain is sensitive to it: with \(t\) fixed, the fitted laws give 0.33 eV at \(W=1.8\) eV and 0.24 eV at 1.68 eV. A smaller \(W\) together with the other corrections could remove the buckling. The model therefore shows how charge transfer can tilt a dimer, not that it must do so on Si(100).

The energy does respond to the parameters. With the fitted laws and fixed \(t=0.5\) eV, raising \(U\) from 0.5 to 1.5 eV cuts the gain from 0.85 to 0.27 eV. Since 1.5 eV exceeds the critical value, the symmetric dimer is then locally stable although a strongly tilted one lies lower. A small-tilt test would miss that minimum. Its existence depends on the fits, however: with interpolated SiH\(_3\) data the symmetric dimer is already lowest at \(U=1.5\) eV. At \(U=2\) eV the symmetric dimer is lowest on the path.

For comparison, the real tilt is roughly \(18^\circ\), and density-functional calculations give gains of roughly 0.1 to 0.2 eV per dimer. The gain from the fitted laws is several times too large, and interpolating the SiH\(_3\) data removes only part of the excess. The input \(U\) is also uncertain. Interpolating the SiH\(_3\) repulsion to the dimer's shape gives about 8.2 eV. Subtracting the point-charge attraction \(e^2/(4\pi\varepsilon_0d)=5.99\) eV, with \(d\) the dimer length, leaves about 2.2 eV, for which this model would not buckle. The chosen 0.5 eV assumes that the substrate screens the transferred charge strongly; that screening is not calculated here.

Neighbouring dimers matter as well. At the model's tilt, SW makes in-phase tilting cheaper by 0.02 eV per dimer. A point-charge estimate that counts only nearest neighbours in the row and ignores height differences, with a rough surface permittivity of 6.35, gives an interaction of \(+0.15\) eV per dimer for in-phase tilts and \(-0.15\) eV for alternating ones. Electrostatics therefore favours alternation in this estimate.

At 300 K the model barrier is 33 \(kT\), with a rough flip time of 30 s. This too inherits the excessive gain. Lowering the barrier to 0.2 eV shortens the time by \(e^{0.65/0.0259}\sim10^{11}\), to below a nanosecond. A slow probe would then see an average, symmetric dimer even though each one is buckled at any instant.

## What to do in a simulation

Where dimer tilt, surface charge or site-selective adsorption matters, use a method in which electrons can move between the two atoms, such as density-functional theory or charge-self-consistent tight binding. Use a cell with two dimers along the row, so that alternating tilts are allowed. Start from a clearly tilted geometry: a symmetric start has no force along the tilt, and the symmetric state may be locally stable.

SW remains usable for questions in which the neutral elastic response dominates. Even an altered angular term that made the dimers tilt would supply neither the charge transfer nor its electrostatic coupling. A two-orbital term added to the lattice energy supplies the mechanism, provided that \(W\), \(t\) and the screened \(U\) are fitted to surface calculations. The full scan over tilt and parameters is in the numerical output below.

## Computed values

```
SiH3, MP2/aug-cc-pVDZ, Si-H length 1.48 A
beta deg | f | level | cation, radical, anion (from planar) | repulsion, eV
   0  0.000  0.000  0.000  0.000  0.000  7.330
   8  0.040  -0.155  0.160  -0.106  -0.151  7.550
  16  0.164  -0.570  0.642  -0.238  -0.498  7.950
  24  0.396  -1.137  1.460  -0.145  -0.814  8.265
  30  0.667  -1.608  2.314  0.157  -0.903  8.426
W = 2.40 eV, largest fit error 0.10 eV
repulsion: range 1.10 eV, largest fit error 0.062 eV
transfer 12 to 27 deg: direct 7.02 eV, model 7.02 eV
e^2/(dimer length) = 5.99 eV
SW slab: lattice constant 5.431 A, row spacing 3.840 A
SW dimer length 2.404 A, beta 22.7 deg, f 0.351
SW height difference after release: alternating 0.00000, in-phase 0.00000 A
SW lowest Hessian eigenvalue 0.196 eV/A^2
SW angular energy concave below beta = 10.95 deg
K = 2.111 eV/A^2, dD/dh = 1.361 eV/A
Model: t = 0.50 eV, U = 0.50 eV
C = 1.183 /eV, mean-field C = 1.333 /eV
w = 0.379, S'' = -2.335 eV/A^2, w S'' = -0.884 eV/A^2
2C(dD/dh)^2 = 4.381 eV/A^2
critical U for local buckling 1.42 eV
h A | SW cost eV | D eV | S eV | total eV (per dimer)
0.2  0.040  0.271  -0.039  -0.066
0.4  0.161  0.532  -0.118  -0.242
0.6  0.374  0.797  -0.219  -0.491
0.8  0.659  1.092  -0.300  -0.781
1.0  0.989  1.191  -0.347  -0.672
1.2  1.354  1.202  -0.364  -0.344
minimum: h = 0.852 A, tilt = 20.5 deg, length 2.432 A
beta up 35.3 deg, down 6.8 deg
f up 1.000, down 0.028 (capped at 1 in levels)
level splitting 2D = 2.337 eV, S = -0.315 eV, q = 0.908 electrons
SW cost 0.741 eV, electronic gain 1.592 eV, net gain 0.851 eV
U eV | t eV | tilt deg | net gain eV
0.0  0.5  20.5  1.094
1.0  0.5  20.5  0.567
1.5  0.5  20.5  0.266
2.0  0.5  0.0  -0.000
3.0  0.5  0.0  -0.000
0.5  0.4  20.5  0.967
0.5  0.6  20.5  0.746
in-phase minus alternating SW cost -0.020 eV per dimer
electrostatic row coupling 0.151 eV (permittivity 6.35)
kT at 300 K 0.0259 eV, barrier/kT 32.9
rough flip time at 300 K 3.1e+01 s
tilt vibrational quantum 0.071 eV
```
